Reaction invariants and their washout in an open stirred vessel

1. What I want to show

A stirred vessel holds s species that take part in m reactions. Certain linear combinations of the concentrations are untouched by every reaction. I want their full time course when the vessel is fed and drained, and I want to know what this leaves for the kinetics to decide. The example is the water-gas shift, CO + H₂O ⇌ CO₂ + H₂, in a gradientless recycle reactor.

2. Conventions and premises

The column c(t) lists the s concentrations, in amount per gas volume. The stoichiometric matrix N has one row per species and one column per reaction. Its entries are negative for a species consumed in the forward direction and positive for one produced. The column r lists the m net reaction rates, each per gas volume. A superscript ᵀ marks the transpose, and c₀ = c(0).

I use these premises.

(a) The gas has the same composition c everywhere in the vessel, so the effluent also has composition c.
(b) The gas volume V, the feed flow q and the feed composition c_in are constant, and the effluent flow equals q. The residence time is τ = V/q.
(c) Species enter or leave the gas by feed, effluent and the listed reactions alone. The catalyst stores no species in this model.
(d) A solution c(t) exists for all t ≥ 0, and r is continuous in time along it.

No form is assumed for r(c). It may be nonlinear and may contain any number of rate constants.

3. The balance, and why the recycle flow is missing from it

I draw the boundary around the whole loop: catalyst bed, circulation pump and connecting line. The recycle stream stays inside this boundary, so it enters no term of the balance. Its role is to justify premise (a). For species i the amount inside is V c_i, and

d(V c_i)/dt = q c_in,i − q c_i + V Σ_j N_ij r_j.

Dividing by the constant V gives, for all species together,

dc/dt = N r(c) + (c_in − c)/τ.   (1)

Equal feed and effluent flows are a real condition for a gas, so I check when they hold. Take an ideal gas at constant temperature T and pressure p, and measure the feed flow at the same T and p. Then the concentrations in the feed and in the vessel both add up to C = p/(RT), with R the gas constant. Let the effluent flow be q_out for the moment. Summing the species balances gives

0 = q C − q_out C + V Σ_j (Σ_i N_ij) r_j.

For the shift reaction the inner sum is −1 − 1 + 1 + 1 = 0. An inert gas adds a zero to it. Hence q_out = q, and this part of premise (b) follows from the constant T and p.

4. The invariants obey an equation without kinetics

Let w be a constant column of s numbers with

wᵀN = 0.   (2)

Define z = wᵀc, z_in = wᵀc_in and z₀ = wᵀc₀. Since w is constant, I may multiply (1) from the left by wᵀ:

dz/dt = wᵀN r(c) + (wᵀc_in − wᵀc)/τ.

The first term vanishes by (2), whatever value r(c) has at that moment. What remains is

dz/dt = (z_in − z)/τ.   (3)

To integrate it I look at the product (z − z_in) exp(t/τ). Since z_in is constant,

d/dt [(z − z_in) exp(t/τ)] = [dz/dt + (z − z_in)/τ] exp(t/τ) = 0,

where the last equality is (3). The product therefore keeps its initial value z₀ − z_in, and

z(t) = z_in + (z₀ − z_in) exp(−t/τ).   (4)

This is the washout law. The word "invariant" refers to the reactions: they leave z alone, while the flow replaces its initial value by the feed value. For τ → ∞ at fixed t the exponential tends to 1 and z(t) tends to z₀, which is the conservation law of the closed vessel.

5. Condition (2) is also necessary

Could some other w obey (4) for every rate law? I evaluate the time derivative at t = 0. Equation (4) gives (z_in − z₀)/τ, while the balance gives wᵀN r(c₀) + (z_in − z₀)/τ. Equality requires wᵀN r(c₀) = 0. If this is to hold for every rate law, r(c₀) can be any column of m numbers. Choosing the m unit columns in turn shows that each entry of wᵀN is zero. So the combinations that follow (4) independently of the kinetics are those with wᵀN = 0.

6. How many invariants there are

Let ρ = rank N. The solutions w of (2) form the null space of Nᵀ. By the rank-nullity theorem its dimension is s − rank Nᵀ = s − ρ, because a matrix and its transpose have equal rank. I collect a basis of this space as the columns of a matrix W, with s rows and s − ρ columns. Then WᵀN = 0, and (4) holds for each entry of Wᵀc with the same τ.

7. The manifold that the state approaches

As t → ∞, (4) gives Wᵀc → Wᵀc_in. The states that have the feed values of all invariants form the set

M = { c : Wᵀ(c − c_in) = 0 }.

I claim that M = c_in + im N, where im N is the span of the columns of N. Every column of N satisfies Wᵀ(column) = 0, so im N lies in the null space of Wᵀ. That null space has dimension s − (s − ρ) = ρ, which is also the dimension of im N. A subspace contained in another of equal finite dimension coincides with it, and the claim follows. M is thus an affine manifold of dimension ρ. Physical states lie in the part of it with nonnegative concentrations.

The approach has a definite rate. Let P be the orthogonal projection onto the null space of Nᵀ, so that PN = 0. Applying P to (1) and integrating as in section 4 gives

P(c(t) − c_in) = exp(−t/τ) P(c₀ − c_in).

The length of the left side is the Euclidean distance from c(t) to M, because M is parallel to im N and P projects onto the orthogonal complement of im N. This distance therefore shrinks by the factor exp(−t/τ). Two consequences follow. A state that starts on M stays on M. A state that starts off M comes arbitrarily close to it but does not reach it at any finite time.

8. What remains for the kinetics

The same integrating factor applied to the full balance (1) gives

d/dt [(c − c_in) exp(t/τ)] = exp(t/τ) N r(c).

I integrate from 0 to t and multiply by exp(−t/τ):

c(t) = c_in + (c₀ − c_in) exp(−t/τ) + N ξ(t),   (5)

ξ(t) = ∫₀ᵗ exp(−(t − t′)/τ) r(c(t′)) dt′.

Differentiating the integral gives

dξ/dt = r(c) − ξ/τ, with ξ(0) = 0.   (6)

The first two terms of (5) are pure mixing of the initial gas with the feed. The reactions act through Nξ alone.

If the columns of N are linearly dependent, I write N = BA, where B has ρ independent columns and A has ρ independent rows. With η = Aξ, (5) contains Bη in place of Nξ, and (6) becomes dη/dt = A r(c) − η/τ. Since (5) expresses c through η and t, this is a closed system of ρ equations. The reduction to ρ unknowns therefore holds from t = 0 on, with an explicit time dependence from the mixing terms. This time dependence dies out as exp(−t/τ), and in that limit the state lies on M.

9. The water-gas shift with nitrogen as inert gas

I order the species as CO, H₂O, CO₂, H₂, N₂. There is one reaction, so

N = (−1, −1, 1, 1, 0)ᵀ, s = 5, ρ = 1.

There must be four independent invariants. I choose

carbon atoms: z_C = c_CO + c_CO₂
oxygen atoms: z_O = c_CO + c_H₂O + 2 c_CO₂
hydrogen atom pairs: z_H = c_H₂O + c_H₂
nitrogen molecules: z_N = c_N₂

The reaction changes these by −1 + 1, −1 − 1 + 2, −1 + 1 and 0, which are all zero. They are independent. In a vanishing combination, the coefficient of z_H must be zero because H₂ occurs in z_H alone. Then that of z_O is zero because of H₂O, that of z_C because of CO, and that of z_N because of N₂. The total concentration is z_C + z_H + z_N, so it is no fifth invariant.

Once one concentration is known, say c_CO, the invariants give the others:

c_H₂O = c_CO + z_O − 2 z_C
c_CO₂ = z_C − c_CO
c_H₂ = z_H − c_H₂O
c_N₂ = z_N   (7)

The first line follows from z_O − 2 z_C = c_H₂O − c_CO. The manifold M is a straight line here, and c_CO serves as the coordinate along it.

10. A trial with a nonlinear rate law

I want to see the cancellation at work for a rate that is not linear. I assume r = k₂ c_CO² with k₂ c_in,CO τ = 2, and no CO at the start. Let x = c_CO/c_in,CO, g = c_CO₂/c_in,CO and θ = t/τ. With no CO₂ in the feed, (1) gives

dx/dθ = 1 − x − 2x², dg/dθ = 2x² − g.

The first equation has the solution

x = (1 − exp(−3θ))/(2 + exp(−3θ)),

which vanishes at θ = 0 as required. Integrating the second with the factor exp(θ) gives

g = exp(−θ) [g₀ + ∫₀^θ 2x² exp(θ′) dθ′].

I replace 2x² by 1 − x − dx/dθ′. Since (x + dx/dθ′) exp(θ′) is the derivative of x exp(θ′), the integral equals exp(θ) − 1 − x exp(θ). Hence

x + g = 1 + (g₀ − 1) exp(−θ).

This is (4) for carbon. The quadratic rate has left no trace in the sum, although it shapes x and g separately.

11. Numerical illustration

The model reactor runs at 600 K and 200000 Pa. Its loop holds a gas volume of 300 cm³, and the feed flow is 10 cm³/s at reactor temperature and pressure. This gives

τ = V/q = 30.0 s, C = p/(RT) = 40.1 mol/m³.

The feed has the mole fractions 0.2 CO, 0.5 H₂O and 0.3 N₂. At t = 0 the loop is filled with 0.1 CO₂ and 0.9 N₂ at the same temperature and pressure.

For the kinetics I assume a forward rate of first order in CO, r = k c_CO, and compare two assumed rate constants, k = 0.02 s⁻¹ (slow) and k = 0.2 s⁻¹ (fast). The CO balance is then

dc_CO/dt = c_in,CO/τ − (k + 1/τ) c_CO.

With no CO at the start its solution is

c_CO(t) = [c_in,CO/(1 + kτ)] [1 − exp(−(k + 1/τ)t)].   (8)

The rate law does not contain c_H₂O, so I check that the concentrations stay nonnegative. Equation (8) gives c_CO ≥ 0, hence r ≥ 0 and ξ ≥ 0. By (5), c_H₂ = ξ and c_CO₂ is its washed-out initial value plus ξ, so neither is negative. The difference c_H₂O − c_CO is an invariant that starts at zero and tends to a positive feed value, so by (4) it is never negative, and c_H₂O ≥ c_CO ≥ 0. Nitrogen follows (4) between two positive values.

I evaluate everything at t = 45 s, where exp(−t/τ) = 0.223. The washout law (4) gives, in mol/m³ and for both rate constants,

z_C = 7.12
z_O = 23.6
z_H = 15.6
z_N = 17.4

Equations (8) and (7) then give the composition, again in mol/m³:

CO: slow 4.56, fast 1.15
H₂O: slow 13.9, fast 10.5
CO₂: slow 2.57, fast 5.98
H₂: slow 1.67, fast 5.08
N₂: slow 17.4, fast 17.4

The CO concentration differs by more than a factor of three between the two cases, while all four invariants agree.

Finally I ask when the deviation of the invariants from their feed values has fallen to a fraction f = 0.01 of its initial size. Setting exp(−t/τ) = f in (4) gives

t = τ ln(1/f) = 138 s.

This time is the same for carbon, oxygen, hydrogen and nitrogen, and the same for both rate constants. It is also the time at which the distance from the composition to the line M has fallen to the fraction f.